\section*{Finite-size correction of a charged defect's level in a supercell}

\section{The level of a charged defect in a repeated cell}

An oxygen vacancy in the HfO$_2$ layer of a gate stack can hold positive charge and exchange electrons with the electrodes. The position of its level helps to determine which electrode can fill or empty it. In a periodic electronic-structure calculation the defect is placed in a supercell, and that cell is repeated. The charged defect then interacts with its images and with the uniform background that keeps the cell neutral. Both the total energy and the level are shifted, by different amounts. How are the two shifts related?

\subsection{Conventions and the occupation derivative}

Let the defect orbital $\psi$ hold $N$ electrons and let the rest of the defect carry charge $Z$, so that its net charge, in units of $e$, is
\begin{equation}
q=Z-N. \label{charge}
\end{equation}
The cell is cubic with side $L$. Corrections are added to supercell values:
\begin{equation}
E_{\rm corr}=E_{\rm iso}-E_{\rm cell},\qquad
\lambda_{\rm corr}=\lambda_{\rm iso}-\lambda_{\rm cell}, \label{defs}
\end{equation}
where $E$ is the total energy and $\lambda$ the eigenvalue of the defect orbital. The ions are fixed for now, and the host responds linearly with dielectric constant $\varepsilon$.

We work in mean field. The charge density is $\rho=Zc-Ng$, where $c$ is the normalised core density and $g=|\psi|^2$. Let $\phi$ be the potential energy of a unit positive test charge in the field of $\rho$, including dielectric screening. With $h_0$ the kinetic energy plus the short-range potential,
\begin{equation}
E=N\langle\psi|h_0|\psi\rangle+\tfrac12\int\rho\,\phi\,d^3r. \label{energy}
\end{equation}
In the cell the full charge density is $\rho-q/L^3$. We set the cell average of $\phi$ to zero, so the background adds $-(q/2L^3)\int\phi\,d^3r=0$, and (\ref{energy}) holds there too. For the isolated defect $\phi$ vanishes at infinity.

First vary $\psi$ at fixed $N$. Then $\delta\rho=-N\delta g$. Because $\phi$ is linear in $\rho$ through a symmetric kernel, the electrostatic term changes by $\int\phi\,\delta\rho\,d^3r$, the factor $\tfrac12$ being cancelled by the two equal contributions. Hence
\begin{equation}
\delta E=2N\,{\rm Re}\langle\delta\psi|h_0-\phi|\psi\rangle,\qquad
(h_0-\phi)\psi=\lambda\psi. \label{orbital}
\end{equation}
The second equation is the orbital equation; the minus sign reflects the electron's charge. Inserting it gives $\delta E=N\lambda\,\delta\langle\psi|\psi\rangle=0$, since the norm is fixed. The change of the orbital with $N$ therefore does not contribute to $dE/dN$. The explicit dependence on $N$ remains:
\begin{equation}
\frac{dE}{dN}=\langle\psi|h_0|\psi\rangle-\int g\,\phi\,d^3r
=\langle\psi|h_0-\phi|\psi\rangle=\lambda. \label{janak}
\end{equation}
This is Janak's theorem for the present energy. A differentiable exchange-correlation energy would add its own potential to the orbital equation and leave the argument unchanged.

\subsection{The factor of two}

Equation (\ref{janak}) holds in the cell and for the isolated defect. Subtracting the two and using $dq=-dN$ from (\ref{charge}) gives
\begin{equation}
\lambda_{\rm corr}=\frac{dE_{\rm corr}}{dN}=-\frac{dE_{\rm corr}}{dq}. \label{general}
\end{equation}
Suppose now that $E_{\rm corr}=Aq^2$, with $A$ independent of the occupation. Then
\begin{equation}
\boxed{\;\lambda_{\rm corr}=-2Aq=-\frac{2E_{\rm corr}}{q}\quad(q\neq0)\;} \label{main}
\end{equation}
and $\lambda_{\rm corr}=0$ at $q=0$.

The factor of two is that of charging a capacitor. The quadratic form has $E_{\rm corr}(0)=0$, so integrating (\ref{general}) from zero charge gives $E_{\rm corr}(q)=-\int_0^q\lambda_{\rm corr}(q')\,dq'$. The energy collects a potential that grows linearly from zero, whereas the level feels its final value.

The quadratic form is essential. If the energy correction also has a linear term, $E_{\rm corr}=Aq^2+Bq$, then
\begin{equation}
\lambda_{\rm corr}=-2Aq-B,\qquad
-\frac{2E_{\rm corr}}{q}=-2Aq-2B, \label{linear}
\end{equation}
and (\ref{main}) is wrong by $B$. A potential-alignment term $q\,\Delta V$ is of this kind to the extent that $\Delta V$ does not depend on $q$, and that part must be separated before the factor of two is applied. In general $\Delta V$ varies with the charge state, and the derivative (\ref{general}) must then be taken.

The correction belongs to a localised level. A state whose density is uniform over the cell has the first-order electrostatic energy $-L^{-3}\int\phi\,d^3r=0$, so to this order a band state with a uniform envelope receives no such shift. At second order the defect's potential does lower the lowest band state. For a point charge $q=+1$, the free-electron mass and $\varepsilon=5$ this term is 0.047 eV, independent of $L$; at $L=1$ nm higher orders raise the total to about 0.08 eV. A spread-out charge gives less: the second-order term is 0.03 eV for the charge density of the model below.

\subsection{The electrostatic coefficient}

To find $A$, write $k=e^2/(4\pi\varepsilon_0)$ and let $k\,v(\mathbf r)/\varepsilon$ be the periodic potential of a unit point charge with its images and background. The function $v$ has zero average and obeys $\nabla^2v=-4\pi(\delta-1/L^3)$ inside the cell. The difference from the isolated charge, $w=v-1/r$, is therefore regular at the origin, with $\nabla^2w=4\pi/L^3$. Since $\nabla^2r^2=6$, cubic symmetry gives
\begin{equation}
w(\mathbf r)=-\frac{\alpha}{L}+\frac{2\pi r^2}{3L^3}+O\!\left(\frac{r^4}{L^5}\right). \label{kernel}
\end{equation}
The constant scales as $1/L$ because no other length is present. The next term is a cubic harmonic of fourth order, which averages to zero for spherical charge distributions.

To evaluate $\alpha$, split each $1/r$ into ${\rm erf}(\eta r)/r$ and ${\rm erfc}(\eta r)/r$. Sum the first part over reciprocal vectors $\mathbf G\neq0$ and the second over lattice vectors $\mathbf R$. The cell average of the second part, $L^{-3}\int4\pi r\,{\rm erfc}(\eta r)\,dr=\pi/(\eta^2L^3)$, is subtracted to keep the mean at zero. At the origin, $[{\rm erfc}(\eta r)-1]/r\to-2\eta/\sqrt\pi$. Thus
\begin{equation}
-\frac{\alpha}{L}=\sum_{\mathbf G\ne0}\frac{4\pi e^{-G^2/4\eta^2}}{L^3G^2}
+\sum_{\mathbf R\ne0}\frac{{\rm erfc}(\eta R)}{R}
-\frac{2\eta}{\sqrt\pi}-\frac{\pi}{\eta^2L^3}. \label{ewald}
\end{equation}
This gives $\alpha=2.837297$. A direct sum over neutral cubes, each a point charge with its share of background, gives the same digits once the cell average of its potential is subtracted and the truncated sum is extrapolated to infinite size.

Now compare the two energies at the same $N$. The constant in (\ref{kernel}) does not deform the orbital. The position-dependent part does, but $E$ is stationary in $\psi$, so this deformation enters the energy at second order in that part. To first order,
\begin{equation}
E_{\rm cell}-E_{\rm iso}=\frac{k}{2\varepsilon}\iint
\rho(\mathbf r)\rho(\mathbf r')\,w(\mathbf r-\mathbf r')\,d^3r\,d^3r'. \label{first}
\end{equation}
Define $Q=\int\rho r^2d^3r$ and let the defect have no dipole. Expanding $|\mathbf r-\mathbf r'|^2=r^2+r'^2-2\mathbf r\cdot\mathbf r'$, the double integral of $\rho\rho'|\mathbf r-\mathbf r'|^2$ is $2qQ$. With the sign in (\ref{defs}),
\begin{equation}
E_{\rm corr}=\frac{k\alpha q^2}{2\varepsilon L}-\frac{2\pi kqQ}{3\varepsilon L^3}. \label{ecorr}
\end{equation}
The leading term is quadratic, with $A=k\alpha/(2\varepsilon L)$. It is positive because the lattice of charges in its background is bound, so the supercell energy is too low. For positive $q$ the level is too high in the cell, since the compensating background weakens the attraction felt by the electron.

Differentiating (\ref{ecorr}) as in (\ref{general}) gives
\begin{equation}
\lambda_{\rm corr}=-\frac{k\alpha q}{\varepsilon L}
+\frac{2\pi k}{3\varepsilon L^3}\left(Q+q\frac{dQ}{dq}\right). \label{lcorr}
\end{equation}
Adding $2E_{\rm corr}/q$ cancels the leading terms and leaves
\begin{equation}
\lambda_{\rm corr}+\frac{2E_{\rm corr}}{q}
=\frac{2\pi k}{3\varepsilon L^3}\left(q\frac{dQ}{dq}-Q\right). \label{residual}
\end{equation}
The right-hand side vanishes if $Q$ is proportional to $q$, as when the charge density keeps its shape and changes only in amount. A real defect has a core and an orbital of different extents. Let their mean-square radii be $m_c$ and $m$, so that $Q=Zm_c-Nm=qm+Z(m_c-m)$. At fixed radii the last term makes (\ref{ecorr}) partly linear in $q$, which is the situation of (\ref{linear}). If the orbital also swells on filling, that change is contained in $dQ/dq$.

\subsection{Numbers for a vacancy-like centre}

Take $\varepsilon=5.0$, a rough electronic dielectric constant for HfO$_2$, and $L=1.00$ nm. With $k=1.43996$ eV\,nm and $q=+1$,
\begin{equation}
E_{\rm corr}=\frac{1.43996\times2.837297}{2\times5.0\times1.00}\ {\rm eV}
=0.4086\ {\rm eV},\qquad \lambda_{\rm corr}=-0.8171\ {\rm eV}. \label{number}
\end{equation}
For $q=+2$ the energy correction is four times larger, $1.6342$ eV, but the level correction only doubles, to $-1.6342$ eV. The equal magnitudes follow from $2/q=1$.

A self-consistent Hartree model tests the relation without assuming it. One orbital with the free-electron mass is bound by a Gaussian well of depth 25.0 eV and width 0.10 nm, together with a Gaussian core of charge $+2$ and width 0.08 nm; the widths are standard deviations along one axis. The isolated defect is solved radially and the periodic one on a three-dimensional grid. In the cell, a central difference of the total energy about $N=1$ gives $dE/dN=-9.27162$ eV, against a level of $-9.27161$ eV, as (\ref{janak}) requires.

For $q=+1$ at $L=1.00$ nm, the computed corrections are $+0.3935$ eV for the energy and $-0.7933$ eV for the level. Their ratio gives $-q\lambda_{\rm corr}/E_{\rm corr}=2.016$. The excess over 2 follows from (\ref{residual}). With $Q=0.02497$ nm$^2$ and $dQ/dq=0.01448$ nm$^2$,
\begin{equation}
\frac{2\pi\times1.43996}{3\times5.0}\,(0.01448-0.02497)\ {\rm eV}
=-6.3\ {\rm meV}, \label{resnumber}
\end{equation}
while the direct solution gives $-6.2$ meV. At 1.25 and 1.50 nm the prediction and the solution agree to the printed digits, at $-3.24$ and $-1.87$ meV, and the ratio falls to 2.010 and 2.007. The small disagreement at 1.00 nm comes from overlap of the orbital with its images. If the orbital is given the Bloch vector $(\pi/2L)(1,1,1)$, at which the coupling between nearest images cancels, the deviation becomes $-6.32$ meV, within 0.01 meV of the prediction.

The uncorrected level at 1.00 nm is $-9.272$ eV and the isolated one $-10.065$ eV. The point-charge correction gives $-10.089$ eV, which reduces an error of 793 meV to one of 24 meV in magnitude. The remainder is the second term of (\ref{lcorr}). It exceeds (\ref{resnumber}) because it measures the error of the point-charge formula itself, whereas (\ref{resnumber}) measures the error of the factor of two when the full energy correction is used.

\subsection{When the ions respond}

Ions that relax around the charge also screen it. Let $p$ be the ionic polarisation charge near the defect, before electronic screening. For a Fourier component $\mathbf G$, the electrostatic energy is proportional to $(q+p)^2/(\varepsilon_\infty G^2)$. The elastic cost is proportional to the squared ionic polarisation, and hence to $p^2/G^2$, because a polarisation charge is the divergence of a polarisation. Both terms thus carry the same factor $1/G^2$, and every component has the same optimal ratio $p/q$. The difference between the isolated integral and the cell sum then supplies a common coefficient $C=k\alpha/(2L)$ at leading order:
\begin{equation}
E_{\rm corr}(q,p)=C\left[\frac{(q+p)^2}{\varepsilon_\infty}
+\frac{p^2}{\varepsilon_s-\varepsilon_\infty}\right]. \label{ionic}
\end{equation}
The elastic coefficient is chosen to reproduce the static constant $\varepsilon_s$, as follows. Setting the derivative with respect to $p$ to zero gives
\begin{equation}
\frac{q+p}{\varepsilon_\infty}+\frac{p}{\varepsilon_s-\varepsilon_\infty}=0
\quad\Rightarrow\quad p=-q\left(1-\frac{\varepsilon_\infty}{\varepsilon_s}\right). \label{prelax}
\end{equation}
Thus $q+p=q\varepsilon_\infty/\varepsilon_s$, and substitution in (\ref{ionic}) yields
\begin{equation}
E_{\rm corr}=C q^2\,\frac{\varepsilon_\infty+(\varepsilon_s-\varepsilon_\infty)}{\varepsilon_s^2}
=\frac{Cq^2}{\varepsilon_s}. \label{static}
\end{equation}
The eigenvalue is a derivative at fixed ions, so $p$ is held constant:
\begin{equation}
\lambda_{\rm corr}=-\left.\frac{\partial E_{\rm corr}}{\partial q}\right|_p
=-\frac{2C(q+p)}{\varepsilon_\infty}. \label{frozen}
\end{equation}
At the defect's own relaxed geometry this equals $-2Cq/\varepsilon_s=-2E_{\rm corr}/q$. The relation survives, with $\varepsilon_s$ in both corrections, because the energy is stationary in $p$. It also holds at the neutral geometry, where $p=0$ and both corrections contain $\varepsilon_\infty$.

It fails when the ions belong to another charged state. Take $\varepsilon_s=20.0$ and let a centre relaxed at $q=+2$ capture an electron before the ions move. The polarisation charge is still $p=-1.5$, so $q+p=-0.5$: the ions now overcompensate the defect. With $C=2.043$ eV,
\begin{align}
E_{\rm corr}&=2.043\left(\frac{0.25}{5}+\frac{2.25}{15}\right){\rm eV}=0.409\ {\rm eV},\nonumber\\
\lambda_{\rm corr}&=-\frac{2\times2.043\times(-0.5)}{5}\ {\rm eV}=+0.409\ {\rm eV}. \label{capture}
\end{align}
Applying (\ref{main}) to this energy would give $-0.817$ eV, which has the wrong sign.

A finite electron transfer must also be distinguished from a level. At fixed ions with $p=0$, capture from $q+1$ to $q$ changes the energy by $E(q)-E(q+1)$, whose correction is
\begin{equation}
Aq^2-A(q+1)^2=-A(2q+1)
=\tfrac12\left[\lambda_{\rm corr}(q)+\lambda_{\rm corr}(q+1)\right]. \label{transfer}
\end{equation}
For $q=0$ this is $-0.409$ eV in the example, although the level of the neutral defect needs no correction at leading order.

\subsection{The model beside a real gate stack}

The cubic cell stands in for a supercell of HfO$_2$, and the two dielectric constants are rough values. The model orbital is not a calculation of the real vacancy. Its energy is not referred to the HfO$_2$ band edges, its depth and mass are chosen for a compact state, and its Hartree energy retains self-interaction, which a finite-size correction does not remove. The macroscopic $\varepsilon$ is also used inside the orbital, at distances shorter than a bond, so the sizes found for the $L^{-3}$ terms belong to the model and not to HfO$_2$. A more extended orbital would change these terms and could overlap its images, in which case (\ref{main}) loses its basis.

Among the effects sized here for $q=+1$, the response of the ions is the largest. At the defect's own relaxed geometry the level correction is $-0.204$ eV instead of $-0.817$ eV, a change of 0.61 eV. With the ions still relaxed for $q=+2$ it is $+0.409$ eV, a change of 1.23 eV. In this cubic cell a modest dielectric anisotropy matters far less: a tensor with diagonal elements 5.2, 5.2 and 4.6 changes the level correction by $-0.3$ meV. Its mean equals the isotropic value, and in a cubic cell a traceless change of the tensor has no first-order effect on the image potential, because the three axes contribute equally.

A real film also ends at electrodes. For a flat metal gate at distance $d$, with the dielectric filling the space up to it, the image charge $-q$ lies $2d$ away. Its potential at the defect is $-kq/(2\varepsilon d)$, and the induced energy is half the charge times this potential, $-kq^2/(4\varepsilon d)$. For $d=1.0$ nm and $\varepsilon=5.0$ the energy shifts by $-0.072$ eV and, by the same quadratic rule, the mean-field level by $+0.144$ eV. The capture of a whole electron from the gate shifts instead by the mean of the two level shifts, as in (\ref{transfer}): $+0.072$ eV for $+1\to0$ and $+0.216$ eV for $+2\to+1$. These values hold for fixed ions. Once the ions have relaxed around the charge, $\varepsilon_s=20.0$ replaces 5.0 and the shifts fall to $-0.018$ and $+0.036$ eV. In either case the shift is physical, relative to bulk HfO$_2$, and is added after the supercell error has been removed, with the ions treated the same way in both corrections. The other interfaces of the stack add shifts of similar order: with a second flat metal at the same distance on the other side and $\varepsilon=5.0$, the energy and level shifts become $-0.100$ and $+0.200$ eV. The numerical output that follows lists the values for each cell and charge state.

\section*{Numbers as computed}
\begin{verbatim}
INPUTS AND MADELUNG CONSTANT
e^2/(4 pi eps0) = 1.43996 eV nm
eps_inf = 5.0, eps_static = 20.0 (rough)
cell side L = 1.00 nm
alpha, Ewald = 2.837297
alpha, neutral-cell sum = 2.837297
POINT-CHARGE CORRECTIONS, eps_inf
q=+1: energy +0.4086 eV, level -0.8171 eV
q=+2: energy +1.6342 eV, level -1.6342 eV
MODEL DEFECT (Hartree, free-electron mass)
well depth 25.0 eV, well width 0.10 nm
core charge +2, core width 0.08 nm
rms orbital radius, q=+1: 0.1159 nm
Q, q=+1: 0.02497 nm^2
dQ/dq, q=+1: 0.01448 nm^2
isolated level, q=+1: -10.0649 eV
isolated level, q=+2: -12.5840 eV
q=+1, L=1.00 nm: energy corr +0.3935 eV, level corr -0.7933 eV
  -q*level/energy = 2.0158; deviation -6.20 meV, predicted -6.33 meV
  raw level -9.2716 eV, point-corrected -10.0887 eV
  remaining level error -23.9 meV
q=+1, L=1.25 nm: energy corr +0.3191 eV, level corr -0.6415 eV
  -q*level/energy = 2.0101; deviation -3.24 meV, predicted -3.24 meV
q=+1, L=1.50 nm: energy corr +0.2679 eV, level corr -0.5377 eV
  -q*level/energy = 2.0070; deviation -1.87 meV, predicted -1.87 meV
q=+2, L=1.00 nm: energy corr +1.5879 eV, level corr -1.5961 eV
  -q*level/energy = 2.0103; deviation -8.14 meV, predicted -8.17 meV
dE/dN in cell = -9.27162 eV, level = -9.27161 eV
IONIC SCREENING (point charge)
q=+1 relaxed: p -0.750 e, energy +0.1021 eV, level -0.2043 eV
q=+2 relaxed: p -1.500 e, energy +0.4086 eV, level -0.4086 eV
q=+1 at ions relaxed for q=+2 (relation fails):
  energy +0.4086 eV, level +0.4086 eV, -2E/q -0.8171 eV
OTHER NEGLECTED EFFECTS, q=+1
dielectric tensor [5.2, 5.2, 4.6] (rough): level correction changes -0.30 meV
metal gate at 1.0 nm: energy -0.0720 eV, level +0.1440 eV
\end{verbatim}
